# Why mixed product functions need no matching for Coulomb integrals

**Q.** I am expanding products of LAPW states in a mixed product basis. An LAPW is built by matching a plane wave to radial functions at the sphere surface. The products of such states are continuous too, so their basis functions should be matched in the same way. Yet mine are sphere functions that stop at the surface and plane waves that start there. Is a boundary condition missing?

**A.** No. Matching is a requirement of the operator that acts on the functions, so let us begin with what it does for an LAPW. I use atomic units in the algebra, one sphere of radius $R$ at the origin of a periodic cell of volume $\Omega$, and no spin.

In the interstitial an LAPW is $\phi_{\mathbf G}=e^{i\mathbf g\cdot\mathbf r}/\sqrt\Omega$ with $\mathbf g=\mathbf k+\mathbf G$. A plane wave has the partial-wave expansion

$$e^{i\mathbf g\cdot\mathbf r}=4\pi\sum_{lm}i^l j_l(gr)\,Y_{lm}^*(\hat{\mathbf g})\,Y_{lm}(\hat{\mathbf r}).$$

Inside the sphere, $j_l(gr)$ is replaced by $a_lu_l(r)+b_l\dot u_l(r)$, where $u_l$ solves the radial equation at a fixed energy and $\dot u_l$ is its energy derivative. Equal values and slopes at $R$ require

$$a_lu_l+b_l\dot u_l=j_l(gR),\qquad a_lu_l'+b_l\dot u_l'=g\,j_l'(gR).$$

With $w=u_l\dot u_l'-u_l'\dot u_l$, taken at $R$, the solution is

$$a_l=\frac{j_l\dot u_l'-g j_l'\dot u_l}{w},\qquad b_l=\frac{g j_l'u_l-j_lu_l'}{w}.$$

This is done for $l\le l_{\max}$; higher partial waves are absent from the sphere. Continuity of the value keeps $\frac12\int|\nabla\psi|^2$ finite. Continuity of the slope removes the surface delta function from $-\frac12\nabla^2\psi$.

**Q.** And a product does not need a finite kinetic energy?

**A.** Not in the use considered here. The products enter through Coulomb integrals,

$$\iint \frac{f^*(\mathbf r)\,f(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad f=\psi_1^*\psi_2,$$

which contain no derivative of $f$.

**Q.** A jump still has slowly decaying Fourier components. Why does the Coulomb integral tolerate them?

**A.** Take the plainest discontinuous function, a constant inside a ball of radius $R$ and zero outside. If its integral is 1, its Fourier transform is

$$F(q)=\frac{3}{4\pi R^3}\int_0^R4\pi r^2j_0(qr)\,dr=\frac{3j_1(x)}{x},\qquad x=qR,$$

because $\frac{d}{dx}(x^2j_1)=x^2j_0$. At large $x$, $j_1\approx-\cos x/x$, so $F^2$ falls as $q^{-4}$.

Read as a charge density, the ball has the self-energy

$$E=\frac12\int\frac{d^3q}{(2\pi)^3}\frac{4\pi}{q^2}F^2=\frac1\pi\int_0^\infty F^2\,dq .$$

The tail converges. The value follows from building the ball in shells: the charge inside $r$ is $r^3/R^3$ and the next shell carries $3r^2dr/R^3$, so

$$E=\int_0^R\frac{r^3}{R^3}\,\frac1r\,\frac{3r^2}{R^3}\,dr=\frac{3}{5R}.$$

Now read the same shape as a wave function. With $V_b=4\pi R^3/3$, normalization makes its transform $\sqrt{V_b}\,F$, and the kinetic energy from wave vectors up to $q_{\max}$ is

$$T=\frac12\int\frac{d^3q}{(2\pi)^3}q^2V_bF^2=\frac{V_b}{4\pi^2}\int_0^{q_{\max}}q^4F^2dq=\frac{3R}{\pi}\int_0^{q_{\max}}q^2j_1^2(qR)\,dq .$$

At large $q$ the integrand $q^2j_1^2$ approaches $\cos^2(qR)/R^2$, with mean $1/(2R^2)$. Hence

$$T\simeq\frac{3q_{\max}}{2\pi R},$$

which grows without limit.

For $R=1.6$ Å, raising $q_{\max}$ from 62.5 to 625 Å$^{-1}$ raises the kinetic energy from 141 to 1422 eV. The Coulomb energy stays at 5.400 eV, its limiting value. The same jump is fatal in one use and harmless in the other.

**Q.** Harmless is not the same as preferable. I could still take one plane wave per reciprocal vector and augment it in the sphere, as for wave functions. What would I lose?

**A.** You would lose most of the products. Consider $\phi_{\mathbf G}^*\phi_{\mathbf G+\mathbf K}$ at fixed $\mathbf K$. In the interstitial,

$$\phi_{\mathbf G}^*\phi_{\mathbf G+\mathbf K}=\frac1\Omega e^{-i(\mathbf k+\mathbf G)\cdot\mathbf r}\,e^{i(\mathbf k+\mathbf G+\mathbf K)\cdot\mathbf r}=\frac{e^{i\mathbf K\cdot\mathbf r}}{\Omega},$$

whatever $\mathbf G$ is. Inside the sphere the coefficients $a_l$ and $b_l$ depend on $\mathbf G$, and so does the product.

Suppose a basis has one augmented function for each $\mathbf K$. A finite sum of plane waves that vanishes throughout the interstitial vanishes everywhere, because it is analytic, and then all its coefficients are zero. To reproduce $e^{i\mathbf K\cdot\mathbf r}/\Omega$ outside, your expansion must therefore use the function labelled $\mathbf K$ alone, with a fixed coefficient. Its sphere part is then fixed too, and it cannot equal two different products.

**Q.** Are the sphere parts really that different?

**A.** Here is a model crystal: a cubic cell of 4 Å, a sphere of 1.6 Å, and the potential $-V_0(1-r^2/R^2)$ inside it with $V_0=40$ eV, zero outside. I take $\mathbf k=(0.1,0.2,0.3)\,2\pi/a$, $l_{\max}=10$ and 113 LAPWs.

For $\mathbf K=(1,0,0)\,2\pi/a$ there are 84 products with the same interstitial part. Their sphere parts span 62 independent functions, if directions are counted whose Gram eigenvalue exceeds $10^{-6}$ of the largest. The products with $\mathbf G=0$ and $\mathbf G=(0,1,0)\,2\pi/a$ differ in the sphere by 60% of the norm of the first.

**Q.** But both join the same plane wave at the surface. What does their difference look like?

**A.** It is zero outside, reaches the surface with zero value and zero slope, and is large inside. "Zero" holds up to the partial waves beyond $l_{\max}$. For the second product, the worse of the two, the largest slope mismatch is $2.0\times10^{-3}$ Å$^{-1}$ after multiplication by $\Omega$. The slope scale of the plane wave itself is $K=2\pi/(4\ \text{Å})=1.57$ Å$^{-1}$.

You could repair the matched basis by adding functions confined to the sphere that vanish there with their slopes. You would then have both a sphere set and a plane-wave set, tied together by a constraint. The mixed product basis leaves the constraint out.

**Q.** Then which functions are needed on each side?

**A.** Multiply the states and see. Inside the sphere, write $\psi_1=\sum A_{lmp}u_{lp}Y_{lm}$ and $\psi_2=\sum B_{l'm'p'}u_{l'p'}Y_{l'm'}$, where $p$ distinguishes $u$ from $\dot u$. Then

$$\psi_1^*\psi_2=\sum A^*_{lmp}B_{l'm'p'}\;u_{lp}(r)u_{l'p'}(r)\;Y_{lm}^*Y_{l'm'} .$$

The angular product is a finite sum of $Y_{LM}$ with $|l-l'|\le L\le l+l'$, by the addition of angular momenta, and with $l+l'+L$ even, by parity. Thus $L\le2l_{\max}$. For each $L$ the radial products $u_{lp}u_{l'p'}$ are orthonormalized, and combinations with a small overlap eigenvalue are dropped. This gives $U_{LP}(r)$ and the sphere functions $U_{LP}Y_{LM}$, set to zero outside.

In the interstitial, with plane-wave coefficients $z^{(1)}$ and $z^{(2)}$,

$$\psi_1^*\psi_2=\frac1\Omega\sum_{\mathbf G\mathbf G'}z^{(1)*}_{\mathbf G}z^{(2)}_{\mathbf G'}e^{i(\mathbf G'-\mathbf G)\cdot\mathbf r}=\frac1{\sqrt\Omega}\sum_{\mathbf K}d_{\mathbf K}e^{i\mathbf K\cdot\mathbf r},$$

$$d_{\mathbf K}=\frac1{\sqrt\Omega}\sum_{\mathbf G}z^{(1)*}_{\mathbf G}z^{(2)}_{\mathbf G+\mathbf K}.$$

Since $\mathbf K=(\mathbf k+\mathbf G')-(\mathbf k+\mathbf G)$ and both vectors are no longer than $G_{\max}$, we have $K\le2G_{\max}$. Both states have the same $\mathbf k$ here; for different ones, $\mathbf K$ becomes $\mathbf q+\mathbf K$, with $\mathbf q$ the difference of the two.

**Q.** If the two sets are independent, what tells the sphere coefficients about the interstitial ones?

**A.** Nothing in the fit does. We minimize $\|f-\tilde f\|^2$, the integral of $|f-\tilde f|^2$ over the cell, where $\tilde f$ is the expansion. The integral splits into a sphere part, containing the sphere coefficients alone, and an interstitial part, containing the plane-wave coefficients alone. Setting the derivatives to zero gives

$$c_{LMP}=\int_{\rm sphere}U_{LP}Y_{LM}^*\,f\,d^3r,\qquad \sum_{\mathbf K'\,\rm kept}\Theta_{\mathbf K\mathbf K'}c_{\mathbf K'}=\sum_{\mathbf K'\,\rm all}\Theta_{\mathbf K\mathbf K'}d_{\mathbf K'} .$$

Here $\Theta$ is the plane-wave overlap in the interstitial, the cell integral minus the sphere integral found earlier:

$$\Theta_{\mathbf K\mathbf K'}=\delta_{\mathbf K\mathbf K'}-\frac{4\pi R^3}{\Omega}\frac{j_1(y)}{y},\qquad y=|\mathbf K-\mathbf K'|R .$$

If all plane waves up to $2G_{\max}$ are kept, the solution is $c=d$. If all radial products and all $L\le2l_{\max}$ are kept, the sphere part is reproduced as well.

**Q.** So where does continuity come from?

**A.** From the function being expanded. In the complete set, the expansion equals $f$ on each side. Its two surface values are those of $f$, and they agree as well as those of $f$ do. The coefficients carry this information because both sets were computed from the same product. Combine sphere coefficients of one product with plane-wave coefficients of another, and in general the sum will jump.

**Q.** "As well as those of $f$ do" sounds like a reservation.

**A.** It is one. A state has a small jump because its sphere part stops at $l_{\max}$. Let $\eta=\psi^{\rm in}-\psi^{\rm out}$ at the surface. The matched partial waves cancel, leaving

$$\eta=-\frac{4\pi}{\sqrt\Omega}\sum_{\mathbf G}z_{\mathbf G}\sum_{l>l_{\max}}\sum_m i^lj_l(gR)Y_{lm}^*(\hat{\mathbf g})Y_{lm}(\hat{\mathbf r}).$$

Inserting $\psi^{\rm in}=\psi^{\rm out}+\eta$ in the product gives its jump,

$$f^{\rm in}-f^{\rm out}=\eta_1^*\psi_2^{\rm out}+\psi_1^{\rm out*}\eta_2+\eta_1^*\eta_2 .$$

In the model crystal the two lowest states lie at $-17.09$ and $-3.20$ eV; a separate plane-wave calculation agrees within 0.02 eV. Their root-mean-square (rms) surface jumps are $1.9\times10^{-4}$ and $3.1\times10^{-4}$, each relative to the rms surface value of the state. The numerical check confirms that these jumps equal the omitted partial waves.

The product has a relative jump of $3.7\times10^{-4}$ before any expansion. Expanded in the complete set it has the same jump, with a norm error of $1.5\times10^{-9}$. Here the plane-wave coefficients were set to the exact solution $c=d$, so this error comes from the sphere part alone. No matching condition was used in the expansion.

**Q.** In practice I truncate. My expansions then jump visibly.

**A.** They should. Each side then has its own error, and nothing makes the two errors agree at the surface. Here are four bases of growing size for the product of the two states. The cutoffs are $L\le2,4,6,8$ and $K\le3.14,\,4.71,\,6.28,\,7.85$ Å$^{-1}$; the overlap threshold is lowered from $10^{-2}$ to $10^{-6}$, and the radial products come from $l\le4$.

| Basis | Functions | Norm error | Jump |
|---|---:|---:|---:|
| 1 | 46 + 33 | 1.68% | 37% |
| 2 | 135 + 123 | 0.35% | 6.3% |
| 3 | 231 + 257 | 0.078% | 1.1% |
| 4 | 345 + 515 | 0.0094% | 0.14% |

The counts are sphere functions plus plane waves. The norm error is relative to the norm of $f$ in the cell, and the jump is relative to the rms of $f$ on the surface. All cutoffs change together, so the table does not say which one matters most.

**Q.** A jump of 37% beside a norm error below 2% looks inconsistent.

**A.** The two have different denominators, and they measure different things. The norm is an integral over the volume, and a function can be small in norm and still be sizeable on a surface. I have not separated these two causes here. A small norm error alone does not guarantee a small jump. The guarantee comes from the complete set, which is finite for LAPW products.

**Q.** Suppose I dislike the 37% and impose matching on basis 1. Surely that improves the expansion?

**A.** It removes the mismatch in the channels $L\le2$ that the sphere set contains, and it worsens the fit. The partial waves of the plane waves with higher $L$ have no partner in the sphere and still jump; the total jump after matching was not computed. Collect all coefficients in $c$, let $S$ be the full overlap matrix, and let $c_0$ be the free least-squares solution. The free residual is orthogonal to every basis function, so

$$\|f-\tilde f_c\|^2=\|f-\tilde f_{c_0}\|^2+(c-c_0)^\dagger S(c-c_0).$$

Write matching as $Bc=0$, with one row for the value and one for the slope in each channel $LM$ kept. A sphere function contributes $U_{LP}(R)$ or $U_{LP}'(R)$ to its own channel. A plane wave contributes

$$-\frac{4\pi}{\sqrt\Omega}i^LY_{LM}^*(\hat{\mathbf K})\,j_L(KR)\quad\text{or}\quad-\frac{4\pi}{\sqrt\Omega}i^LY_{LM}^*(\hat{\mathbf K})\,K j_L'(KR).$$

With a vector $\lambda$ of Lagrange multipliers, the minimum satisfies $S(c-c_0)+B^\dagger\lambda=0$, so $c=c_0-S^{-1}B^\dagger\lambda$. The condition $Bc=0$ then fixes $\lambda=(BS^{-1}B^\dagger)^{-1}Bc_0$, provided the rows of $B$ are independent. The added squared error is

$$\lambda^\dagger BS^{-1}B^\dagger\lambda=(Bc_0)^\dagger(BS^{-1}B^\dagger)^{-1}(Bc_0)\ge0 .$$

It vanishes if the free solution is already matched. For basis 1 the norm error rises from 1.68% to 2.38%. The squares add, so the part due to matching is $\sqrt{2.38^2-1.68^2}\,\%\approx1.7\%$, as large as the original error. For basis 4 the error rises from 0.0094% to 0.0097%. Among the four bases, the relative rise of the error is largest for the smallest basis and falls as the basis grows.

In the computation, plane-wave combinations with an overlap eigenvalue below $10^{-9}$ are left out of both fits, so the comparison is made within one space.

**Q.** What matters to me is the Coulomb integral. Does the 37% jump spoil it?

**A.** Let $f_{\mathbf K}=\Omega^{-1/2}\int_{\rm cell}f\,e^{-i\mathbf K\cdot\mathbf r}d^3r$. The Coulomb interaction multiplies each component by $4\pi/K^2$, so the integral per cell is

$$J[f]=\sum_{\mathbf K\ne0}\frac{4\pi}{K^2}|f_{\mathbf K}|^2 .$$

The term $\mathbf K=0$ is left out. For two different states at the same $\mathbf k$, $f_0$ vanishes by orthogonality, but the limit $\mathbf q\to0$ in a solid needs separate treatment, because $4\pi/q^2$ diverges there.

Let $\delta=f-\tilde f$ and let $K_1$ be the shortest nonzero reciprocal vector. Since $1/K^2\le1/K_1^2$ and $\sum_{\mathbf K}|\delta_{\mathbf K}|^2=\|\delta\|^2$,

$$J[\delta]\le\frac{4\pi}{K_1^2}\|\delta\|^2 .$$

No surface term appears. Moreover $\sqrt J$ is the length of the vector with components $\sqrt{4\pi}f_{\mathbf K}/K$, so the triangle inequality gives

$$\left|\sqrt{J[f]}-\sqrt{J[\tilde f]}\right|\le\sqrt{J[\delta]} .$$

A small norm error is therefore enough, whether or not $\delta$ jumps.

With the sums taken up to 9.42 Å$^{-1}$, the unexpanded product has $J=1.9113$ eV. Basis 1 gives 1.9095 eV, an error of 0.0018 eV or 0.1%, despite its 37% jump. The residual self-energy is $J[\delta]=1.1\times10^{-4}$ eV, below its bound of $1.3\times10^{-3}$ eV. Basis 2 already agrees with the unexpanded value to better than $10^{-4}$ eV.

**Q.** Is there a case where I should match after all?

**A.** Yes, if a differential operator is to act on the basis functions themselves. If you apply the Laplacian to an unmatched function, the jump in value and the jump in slope both produce singular surface terms. You must then keep those terms or work with combinations matched in value and slope. The combinations with $Bc=0$ form a subspace of the mixed product basis, so they can be constructed from the functions you already have. Like LAPWs, they are matched only in the channels $L$ that the sphere set contains, and the higher partial waves of the plane waves still jump. The price is the loss of fit we have just computed.

**Q.** And if I find a jump in a Coulomb calculation?

**A.** Enlarge the sphere set and the plane-wave set, and watch the integral you need. The jump should fall towards that of the unexpanded product, which is set by $l_{\max}$ of the LAPWs. If it stays well above that value with both sets complete, the coefficients or the states contain an error. A matching condition would then hide the error at the surface without removing it.

## What the check program prints

The listing is left out here. The program's output:

```
lattice constant 4.00 angstrom, sphere radius 1.60 angstrom
potential depth V0 40.0 eV, k = [0.1 0.2 0.3] in 2 pi/a
energy parameters: l=0 -16.0 eV, l>0 0.0 eV
LAPW cutoff 4.712 1/angstrom, lmax 10, 113 LAPWs
state 1: LAPW -17.0856 eV, plane waves only -17.0868 eV
  relative surface jump 1.943e-04, from partial waves l > lmax 1.943e-04
state 2: LAPW -3.1969 eV, plane waves only -3.2150 eV
  relative surface jump 3.062e-04, from partial waves l > lmax 3.062e-04
Step function on the sphere, wave vectors up to qmax:
  qmax     6.25 1/angstrom: Coulomb 5.39613 eV, kinetic 14.78 eV
  qmax    62.50 1/angstrom: Coulomb 5.39986 eV, kinetic 141.49 eV
  qmax   625.00 1/angstrom: Coulomb 5.39987 eV, kinetic 1421.86 eV
  Coulomb limit 3/(5R): 5.39987 eV
LAPW products sharing the interstitial wave K = (1,0,0) 2 pi/a:
  number of products 84
  independent sphere parts (Gram eigenvalue > 1e-6 of largest) 62
  relative sphere-norm difference of two of them 0.5979
  product 1 times volume: value gap 6.7e-06 (bound 8.9e-06), slope gap 4.5e-05 (bound 6.5e-05) 1/angstrom
  product 2 times volume: value gap 3.1e-04 (bound 4.2e-04), slope gap 2.0e-03 (bound 3.6e-03) 1/angstrom
Product of states 1 and 2, before any expansion:
  relative rms surface jump: value 3.72e-04, slope 3.59e-04
Complete product basis:
  relative norm error 1.53e-09, relative jump 3.72e-04
Truncated bases (radial products from l <= 4):
 basis 1: L <= 2, overlap threshold 1e-02, G <= 3.142 1/angstrom
  sphere functions 46, plane waves 33
  norm error 1.6805 %, surface jump 36.9671 %
  norm error after forced matching 2.3788 %
  Coulomb integral 1.90950 eV
  residual self-energy 1.13e-04 eV, bound 1.34e-03 eV
 basis 2: L <= 4, overlap threshold 1e-03, G <= 4.712 1/angstrom
  sphere functions 135, plane waves 123
  norm error 0.3498 %, surface jump 6.2920 %
  norm error after forced matching 0.4524 %
  Coulomb integral 1.91128 eV
  residual self-energy 3.14e-06 eV, bound 5.80e-05 eV
 basis 3: L <= 6, overlap threshold 1e-04, G <= 6.283 1/angstrom
  sphere functions 231, plane waves 257
  norm error 0.0777 %, surface jump 1.0887 %
  norm error after forced matching 0.0854 %
  Coulomb integral 1.91131 eV
  residual self-energy 1.37e-07 eV, bound 2.86e-06 eV
 basis 4: L <= 8, overlap threshold 1e-06, G <= 7.854 1/angstrom
  sphere functions 345, plane waves 515
  norm error 0.0094 %, surface jump 0.1444 %
  norm error after forced matching 0.0097 %
  Coulomb integral 1.91131 eV
  residual self-energy 1.35e-09 eV, bound 4.18e-08 eV
Coulomb integral of the unexpanded product 1.91131 eV
Coulomb sums: 0 < G <= 9.425 1/angstrom
every check passed
```
